# The two-photon unitarity bound on neutral pion decay to electrons: verification in Python

```python
"""
Two-photon absorptive part of pi0 -> e+ e- and the unitarity bound

    Gamma(ee)/Gamma(gamma gamma) >= alpha^2 m^2 L^2 / (2 M^2 beta),
    beta = sqrt(1 - 4 m^2/M^2),  L = log((1+beta)/(1-beta)).

M: pion mass, m: electron mass, alpha: fine-structure constant.
Amplitudes (natural units, metric + - - -, epsilon^{0123} = +1, e2 = 4 pi alpha):
  pion to photons:   e2 F epsilon^{mu nu a b} e1*_mu e2*_nu k1_a k2_b
  pion to electrons: P ubar i gamma5 v,   Im P = e2^2 F m L / (16 pi beta).
Reduced amplitude A: P = 2 alpha^2 m F A.
The tests use M = 1 and F = 1. The formula is compared with an explicit
spinor and polarization sum over the photon cut, and with the imaginary
part of the one-loop integral in Feynman parameters.
"""
from itertools import permutations
import numpy as np
from scipy import constants
from scipy.integrate import quad

metric = np.diag([1.0, -1.0, -1.0, -1.0])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
zero2, one2 = np.zeros((2, 2)), np.eye(2)
gamma = np.array([np.block([[one2, zero2], [zero2, -one2]])]
                 + [np.block([[zero2, s], [-s, zero2]]) for s in pauli])
gamma5 = 1j * gamma[0] @ gamma[1] @ gamma[2] @ gamma[3]
identity = np.eye(4)

eps_up = np.zeros((4, 4, 4, 4))
for perm in permutations(range(4)):
    eps_up[perm] = round(np.linalg.det(np.eye(4)[list(perm)]))
eps_low = -eps_up   # lowering all four indices multiplies by det(metric)


def dot(a, b):
    return a @ metric @ b


def slash(a):
    return np.tensordot(metric @ a, gamma, axes=1)


def velocity_and_log(m, M=1.0):
    beta = np.sqrt(1 - 4 * m**2 / M**2)
    return beta, np.log((1 + beta) / (1 - beta))


def ratio_formula(m, M, alpha):
    beta, log_term = velocity_and_log(m, M)
    return alpha**2 * m**2 * log_term**2 / (2 * M**2 * beta)


def lepton_spinors(m, direction):
    """Momenta and spinors for M = 1; rows of ubar and columns of v are spins."""
    beta = np.sqrt(1 - 4 * m**2)
    p = 0.5 * np.array([1.0, *(beta * direction)])
    pbar = 0.5 * np.array([1.0, *(-beta * direction)])
    norm = np.sqrt(0.5 + m)
    u = (slash(p) + m * identity)[:, :2] / norm
    v = (m * identity - slash(pbar))[:, 2:] / norm
    return p, pbar, u.conj().T @ gamma[0], v


def photon_cut(m, e2):
    """Half of the two-photon unitarity sum, and both squared amplitudes."""
    p, pbar, ubar, v = lepton_spinors(m, np.array([0.0, 0.0, 1.0]))
    nodes, weights = np.polynomial.legendre.leggauss(90)
    total = np.zeros((2, 2), dtype=complex)
    n_phi = 4
    for y, w in zip(14 * nodes, 14 * weights):
        cos_t, sin_t = np.tanh(y), 1 / np.cosh(y)
        for phi in 2 * np.pi * (np.arange(n_phi) + 0.3) / n_phi:
            c, s = np.cos(phi), np.sin(phi)
            k1 = 0.5 * np.array([1, sin_t * c, sin_t * s, cos_t])
            k2 = 0.5 * np.array([1, -sin_t * c, -sin_t * s, -cos_t])
            pols = [np.array([0, cos_t * c, cos_t * s, -sin_t]),
                    np.array([0, -s, c, 0.0])]
            pion_tensor = e2 * np.einsum('mnab,a,b->mn', eps_up,
                                         metric @ k1, metric @ k2)
            prop1 = ((slash(p - k1) + m * identity)
                     / (dot(p - k1, p - k1) - m**2))
            prop2 = ((slash(p - k2) + m * identity)
                     / (dot(p - k2, p - k2) - m**2))
            photon_square = 0.0
            for pol1 in pols:
                for pol2 in pols:
                    pion = (metric @ pol1) @ pion_tensor @ (metric @ pol2)
                    photon_square += pion**2
                    s1, s2 = slash(pol1), slash(pol2)
                    tree = -e2 * ubar @ (s1 @ prop1 @ s2
                                         + s2 @ prop2 @ s1) @ v
                    # average over the sphere: dcos/2, dcos = sin_t^2 dy
                    total += w * sin_t**2 / 2 / n_phi * pion * tree
    absorptive = 0.5 * total * 0.5 / (8 * np.pi)
    return absorptive, photon_square, ubar @ (1j * gamma5) @ v


def loop_imaginary(m):
    """Im T of the one-loop integral for M = 1 and a constant form factor."""
    beta = np.sqrt(1 - 4 * m**2)

    def integrand(s):
        u_weight = 1 / (4 * np.cosh(s / 2)**2)     # u(1-u), u logistic in s
        t = np.sqrt(u_weight) / m
        z = t / (1 + t)                           # zero of Delta
        slope = 2 * z * m**2 + 2 * (1 - z) * u_weight
        region = z - z**2 / 2                     # area where Delta < 0
        pole = z**2 * (1 - z) / slope
        return u_weight * (1.5 * region + beta**2 / 4 * pole)

    value = quad(integrand, -60, 60, points=[-12, 0, 12], limit=400,
                 epsabs=1e-12, epsrel=1e-11)[0]
    return np.pi * value


def negative_fraction(m, mass1, mass2, n=400):
    """Fraction of the Feynman triangle where Delta < 0 (M = 1)."""
    grid = (np.arange(n) + 0.5) / n
    x, y = np.meshgrid(grid, grid)
    inside = x + y < 1 - 1e-9
    x, y = x[inside], y[inside]
    z = 1 - x - y
    delta = z**2 * m**2 + x * mass1**2 + y * mass2**2 - x * y
    return np.mean(delta < 0)


alpha = constants.alpha
e2 = 4 * np.pi * alpha
m_e = constants.physical_constants['electron mass energy equivalent in MeV'][0]
M_pi = 135.0            # rounded input, MeV
photon_fraction = 0.99  # rough input
r = m_e / M_pi

# Explicit cut against the formulas, for heavy and for physical leptons.
for m in (0.3, 0.1, r):
    beta, log_term = velocity_and_log(m)
    absorptive, photon_square, pseudo = photon_cut(m, e2)
    im_P = e2**2 * m * log_term / (16 * np.pi * beta)
    assert np.isclose(photon_square, e2**2 / 2, rtol=1e-10)
    assert np.isclose(np.sum(abs(pseudo)**2), 2.0, rtol=1e-10)
    assert np.allclose(absorptive, im_P * pseudo, rtol=0, atol=1e-6 * im_P)
    width_ee = beta * np.sum(abs(absorptive)**2) / (16 * np.pi)
    width_gg = 0.5 * photon_square / (16 * np.pi)
    assert np.isclose(width_gg, np.pi * alpha**2 / 4, rtol=1e-10)
    ratio_cut = width_ee / width_gg
    assert np.isclose(ratio_cut, ratio_formula(m, 1.0, alpha), rtol=1e-5)

# Projection of the off-shell loop numerator on the pseudoscalar structure.
rng = np.random.default_rng(4)
for m in (0.1, 0.35):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    p, pbar, ubar, v = lepton_spinors(m, direction)
    q = p + pbar
    pseudo = ubar @ (1j * gamma5) @ v
    for _ in range(4):
        k = rng.normal(size=4)
        tensor = np.einsum('mnab,a,b->mn', eps_low, k, q - k)
        middle = slash(p - k) + m * identity
        operator = sum(tensor[i, j] * gamma[i] @ middle @ gamma[j]
                       for i in range(4) for j in range(4))
        coefficient = np.sum((ubar @ operator @ v) * pseudo.conj()) / 2
        numerator = dot(q, q) * dot(k, k) - dot(q, k)**2
        assert np.isclose(coefficient, -4 * m * numerator,
                          rtol=1e-9, atol=1e-10)

# Imaginary part of the complete loop against the cut result.
for m in (0.4, 0.1, r):
    beta, log_term = velocity_and_log(m)
    im_T = loop_imaginary(m)
    assert np.isclose(im_T, np.pi * log_term / (4 * beta), rtol=1e-7)
im_A_loop = 2 * im_T
ratio_loop = 2 * beta * (alpha * r / np.pi)**2 * im_A_loop**2

# Massive propagators from a form factor: no cut above M, a new cut below M.
heavy_one = negative_fraction(r, 1.2, 0.0)
heavy_two = negative_fraction(r, 1.2, 1.2)
light_one = negative_fraction(r, 0.8, 0.0)
massless = negative_fraction(r, 0.0, 0.0)
assert heavy_one == 0 and heavy_two == 0
assert light_one > 0.01 and massless > 0.9

# Numerical example.
beta, log_term = velocity_and_log(m_e, M_pi)
im_A = np.pi * log_term / (2 * beta)
bound = ratio_formula(m_e, M_pi, alpha)
branching_bound = photon_fraction * bound
small_mass = 2 * alpha**2 * r**2 * np.log(1 / r)**2
assert np.isclose(small_mass, bound, rtol=1e-3)
assert 4.6e-8 < branching_bound < 4.8e-8
shifted = ratio_formula(m_e, M_pi + 0.1, alpha)
re_A = 10.0             # illustrative dispersive part
ratio_example = 2 * beta * (alpha * r / np.pi)**2 * (re_A**2 + im_A**2)
assert ratio_example > bound

print(f"Pion mass M, rounded input: {M_pi:.1f} MeV")
print(f"Electron mass m: {m_e:.6f} MeV")
print(f"Fine-structure constant alpha: {alpha:.9f} (dimensionless)")
print(f"Two-photon fraction, rough input: {photon_fraction:.2f} (dimensionless)")
print(f"Mass ratio m/M: {r:.6e} (dimensionless)")
print(f"Helicity factor (m/M)^2: {r**2:.4e} (dimensionless)")
print(f"1 - beta: {1 - beta:.4e} (dimensionless)")
print(f"Logarithm L: {log_term:.5f} (dimensionless)")
print(f"Im A from formula: {im_A:.5f} (dimensionless)")
print(f"Im A from Feynman parameters: {im_A_loop:.5f} (dimensionless)")
print(f"Bound on ee/gamma-gamma, formula: {bound:.5e} (dimensionless)")
print(f"Same bound, explicit photon cut: {ratio_cut:.5e} (dimensionless)")
print(f"Same bound, Feynman parameters: {ratio_loop:.5e} (dimensionless)")
print(f"Same bound, small-mass form: {small_mass:.5e} (dimensionless)")
print(f"Bound on branching ratio: {branching_bound:.3e} (dimensionless)")
print(f"Bound on branching ratio: {100 * branching_bound:.3e} percent")
print(f"Relative change of bound for M + 0.1 MeV: "
      f"{100 * (shifted / bound - 1):.3f} percent")
print(f"Illustrative Re A: {re_A:.1f} (dimensionless)")
print(f"ee/gamma-gamma ratio with that Re A: {ratio_example:.4e} (dimensionless)")
print(f"That ratio divided by the bound: {ratio_example / bound:.4f} (dimensionless)")
print(f"Delta<0 fraction, photons massless: {massless:.4f} (dimensionless)")
print(f"Delta<0 fraction, one mass 1.2 M: {heavy_one:.4f} (dimensionless)")
print(f"Delta<0 fraction, both masses 1.2 M: {heavy_two:.4f} (dimensionless)")
print(f"Delta<0 fraction, one mass 0.8 M: {light_one:.4f} (dimensionless)")
print("finished without a failed check")
```

Output:

```
Pion mass M, rounded input: 135.0 MeV
Electron mass m: 0.510999 MeV
Fine-structure constant alpha: 0.007297353 (dimensionless)
Two-photon fraction, rough input: 0.99 (dimensionless)
Mass ratio m/M: 3.785177e-03 (dimensionless)
Helicity factor (m/M)^2: 1.4328e-05 (dimensionless)
1 - beta: 2.8656e-05 (dimensionless)
Logarithm L: 11.15330 (dimensionless)
Im A from formula: 17.52006 (dimensionless)
Im A from Feynman parameters: 17.52006 (dimensionless)
Bound on ee/gamma-gamma, formula: 4.74561e-08 (dimensionless)
Same bound, explicit photon cut: 4.74561e-08 (dimensionless)
Same bound, Feynman parameters: 4.74561e-08 (dimensionless)
Same bound, small-mass form: 4.74550e-08 (dimensionless)
Bound on branching ratio: 4.698e-08 (dimensionless)
Bound on branching ratio: 4.698e-06 percent
Relative change of bound for M + 0.1 MeV: -0.121 percent
Illustrative Re A: 10.0 (dimensionless)
ee/gamma-gamma ratio with that Re A: 6.2917e-08 (dimensionless)
That ratio divided by the bound: 1.3258 (dimensionless)
Delta<0 fraction, photons massless: 0.9999 (dimensionless)
Delta<0 fraction, one mass 1.2 M: 0.0000 (dimensionless)
Delta<0 fraction, both masses 1.2 M: 0.0000 (dimensionless)
Delta<0 fraction, one mass 0.8 M: 0.1290 (dimensionless)
finished without a failed check
```
